\section*{Fitting the exact-exchange fraction of a hybrid functional to a gap}

\section*{Setting and data}

A hybrid functional replaces a fraction $a$ of semilocal exchange by exact exchange. For one crystal, two self-consistent calculations give these gaps:
\[
E(0)=E_0=1.8\ \text{eV},\qquad E(a_1)=E_1=3.0\ \text{eV},\qquad a_1=0.25 .
\]
The target gap is $E_t=3.4$ eV, or 0.1249 hartree. Here a calculated gap is the lowest empty eigenvalue minus the highest filled one. The geometry, the basis, the semilocal functional and any screening length are the same in both calculations. Algebra is in atomic units; energies are quoted in eV.

The three gaps are rough values typical of wurtzite gallium nitride, a semiconductor used in power transistors. They are data of the question, not results derived here.

\section*{Part (a): the fraction}

\textbf{Question.} Assume that the gap is linear in $a$ up to the target. Find the fraction that gives the target gap, and discuss the limits of the formula.

\textbf{Model answer.} A straight line is fixed by its value at $a=0$ and its slope $S$:
\begin{equation}
E(a)=E_0+Sa,\qquad S=\frac{E_1-E_0}{a_1}.
\label{line}
\end{equation}
With the data,
\[
S=\frac{3.0-1.8}{0.25}\ \text{eV}=4.8\ \text{eV per unit fraction}.
\]
Let $a_*$ be the required fraction. Setting $E(a_*)=E_t$, subtracting $E_0$ and dividing by $S$ gives
\begin{equation}
a_*=\frac{E_t-E_0}{S}=a_1\,\frac{E_t-E_0}{E_1-E_0}.
\label{fraction}
\end{equation}
Therefore
\[
a_*=0.25\times\frac{3.4-1.8}{3.0-1.8}=0.25\times\frac{1.6}{1.2}=\frac13 .
\]
Substitution in the line returns $1.8+4.8/3=3.4$ eV, as required. The functional then contains one third exact exchange and two thirds semilocal exchange, with correlation unchanged. In a screened hybrid these proportions apply to the short-range part of exchange.

Equation~\eqref{fraction} gives $a_*=0$ when $E_t=E_0$ and $a_*=a_1$ when $E_t=E_1$. Here $E_t>E_1$, so the answer lies outside the interval covered by the data and is an extrapolation. If $E_1$ approaches $E_0$ while $E_t$ stays different from $E_0$, the fraction diverges: a gap that does not respond to $a$ cannot be tuned by it. If $E_t>E_0+S$, the formula gives $a_*>1$, which is no longer a mixture with positive weights.

\section*{Part (b): why a line is plausible}

\textbf{Question.} Derive the slope of the gap from the one-electron equation. Which part of the dependence on $a$ is linear, and what can bend the curve?

\textbf{Model answer.} Let $\gamma$ be the density matrix. For an unscreened hybrid the one-electron operator is
\begin{equation}
F_a[\gamma]=t+v_{\rm ext}+v_H[\gamma]+v_c[\gamma]
+(1-a)v_x[\gamma]+aV_X[\gamma].
\label{operator}
\end{equation}
The terms are the kinetic energy, the external potential, the Hartree potential, semilocal correlation, semilocal exchange and the nonlocal exact-exchange operator. At fixed $\gamma$, the derivative with respect to $a$ is
\[
W=V_X-v_x ,
\]
which does not depend on $a$. At fixed orbitals, the expectation value of $F_a$ is therefore linear in $a$. For a screened hybrid, $W$ contains the short-range parts of both exchange operators.

The orbitals are not fixed in a self-consistent calculation. They satisfy $F_a|i\rangle=\varepsilon_i|i\rangle$ with $\langle i|i\rangle=1$, so $\varepsilon_i=\langle i|F_a|i\rangle$. Differentiation gives
\[
\frac{d\varepsilon_i}{da}
=\Big\langle\frac{di}{da}\Big|F_a\Big|i\Big\rangle
+\Big\langle i\Big|\frac{dF_a}{da}\Big|i\Big\rangle
+\Big\langle i\Big|F_a\Big|\frac{di}{da}\Big\rangle .
\]
Because $F_a$ is Hermitian, it can act to the left in the last term. The first and last terms then add to
\[
\varepsilon_i\left(\Big\langle\frac{di}{da}\Big|i\Big\rangle
+\Big\langle i\Big|\frac{di}{da}\Big\rangle\right)
=\varepsilon_i\frac{d}{da}\langle i|i\rangle=0 .
\]
The remaining derivative of the operator has an explicit part $W$ and a part $R$ caused by the change of $\gamma$ at fixed $a$:
\begin{equation}
\frac{d\varepsilon_i}{da}=\langle i|W|i\rangle+\langle i|R|i\rangle .
\label{eigenslope}
\end{equation}
Writing $h$ for the highest filled level and $l$ for the lowest empty level, subtraction gives
\begin{equation}
\frac{dE}{da}
=\langle l|W+R|l\rangle-\langle h|W+R|h\rangle .
\label{gapslope}
\end{equation}

The gap is a straight line if this total slope is constant. A small $R$ at one value of $a$ is not sufficient, because the orbitals and $W[\gamma]$ can still change along the path. A crossing of levels at either band edge can also put a kink in the gap, since $h$ or $l$ then changes identity. Linearity is thus an approximation to be examined for each system.

\section*{Part (c): a computed case}

\textbf{Question.} The silicon monoxide molecule has been treated with hybrids built from PBE exchange and correlation, in the def2-SVP basis, at a fixed bond length of 1.5 angstrom. The self-consistent eigenvalue gaps are 4.7698 eV at $a=0$, 7.0330 eV at $a=0.25$ and 7.7753 eV at $a=1/3$. Use the first two gaps to extrapolate, and compare with the third. Find the curvature, and evaluate the two parts of the slope from part (b) at $a=0.25$.

\textbf{Model answer.} The line through the first two points has slope
\[
S_{\rm SiO}=\frac{7.0330-4.7698}{0.25}\ \text{eV}
=9.053\ \text{eV per unit fraction}.
\]
At $a=1/3$ it predicts $4.7698+9.053/3=7.787$ eV. The self-consistent gap is lower by 0.012 eV. Conversely, inserting the third gap as a target in Eq.~\eqref{fraction} gives
\[
0.25\times\frac{7.7753-4.7698}{7.0330-4.7698}=0.332,
\]
against the fraction $1/3$ actually used. For this molecule and this short extrapolation, the line recovers the fraction to about 0.001.

To describe the bending, add a quadratic term that vanishes at both data points:
\begin{equation}
E(a)=E_0+Sa+c\,a(a-a_1).
\label{quadratic}
\end{equation}
At $a=1/3$ the factor $a(a-a_1)$ is $(1/3)(1/12)=1/36$. The coefficient is therefore 36 times the departure from the line, which gives $c=-0.43$ eV when the unrounded gaps are used. The negative sign means that the slope falls as $a$ increases.

The two parts of Eq.~\eqref{gapslope} were evaluated at $a=0.25$. The expectation values of $W$ contribute 9.187 eV per unit fraction. For $R$, the operator $F_{0.25}$ was built with the density matrices found at $a=0.24$ and $a=0.26$, and the difference was divided by 0.02. This relaxation contributes $-0.244$ eV per unit fraction. Their sum is
\[
9.187-0.244=8.943\ \text{eV per unit fraction}.
\]
The self-consistent gaps at 0.24 and 0.26 give the same slope, 8.943 eV, by direct division of their difference. Relaxation thus opposes the explicit opening of the gap here, but is much smaller. The split at one fraction does not show which part makes the slope fall as $a$ increases; that would require the same split at other fractions.

The edge orbitals also keep their character. The squared overlap between the highest filled orbitals at $a=0$ and $a=1/3$ is 0.987. The lowest empty level is a degenerate pair, so its orbital at $a=1/3$ is projected on the whole pair at $a=0$; the retained weight is 0.998.

These numbers belong to one molecule in a small basis, and they are not converged with respect to it. In def2-TZVP the three gaps are lower by 0.12, 0.17 and 0.19 eV, the slope is 8.85 eV per unit fraction and $c=-0.41$ eV; adding diffuse functions to the small basis (def2-SVPD) gives $c=-0.36$ eV. The sign of $c$ and the recovered fraction 0.332 are the same in all three bases. They are eigenvalue gaps, not measured excitation energies, and they do not determine the curvature of a crystal.

\section*{Part (d): rounding of the data}

\textbf{Question.} Return to the crystal. Derive the sensitivity of $a_*$ to each gap. What range of fractions is compatible with three gaps rounded to 0.1 eV?

\textbf{Model answer.} Put $D=E_1-E_0=1.2$ eV. The target and the second gap each occur once in Eq.~\eqref{fraction}, so
\begin{align}
\frac{\partial a_*}{\partial E_t}&=\frac{a_1}{D}=0.208\ \text{eV}^{-1},\\
\frac{\partial a_*}{\partial E_1}
&=-\frac{a_1(E_t-E_0)}{D^2}=-\frac{a_*}{D}=-0.278\ \text{eV}^{-1}.
\end{align}
The first gap occurs in both numerator and denominator. The quotient rule gives
\begin{align}
\frac{\partial a_*}{\partial E_0}
&=a_1\,\frac{-D+(E_t-E_0)}{D^2}\nonumber\\
&=\frac{a_*-a_1}{D}=0.069\ \text{eV}^{-1}.
\end{align}
An error in the gap at $a_1$ therefore matters most, per eV, for these data.

Rounding to 0.1 eV allows each gap to differ from its quoted value by up to 0.05 eV. Throughout this range $E_t>E_1>E_0$, so the three derivatives keep their signs. The smallest fraction occurs for the lowest $E_0$, the highest $E_1$ and the lowest $E_t$; the largest occurs for the opposite choices:
\begin{align*}
a_{\min}&=0.25\times\frac{3.35-1.75}{3.05-1.75}=0.308,\\
a_{\max}&=0.25\times\frac{3.45-1.85}{2.95-1.85}=0.364.
\end{align*}
The value $1/3$ is the exact solution for the numbers as stated. If they are rounded values, the fraction is known only to lie between about 0.31 and 0.36, even when the line itself is correct.

\section*{Part (e): curvature}

\textbf{Question.} Let the crystal gap follow Eq.~\eqref{quadratic} with a small coefficient $c$. Find the first-order change in the fitted fraction, and evaluate it for $c=\pm1$ eV.

\textbf{Model answer.} Write the new solution as $a_*+\delta$. Since $E_0+Sa_*=E_t$, the condition that the gap equals the target becomes
\[
S\delta+c(a_*+\delta)(a_*+\delta-a_1)=0 .
\]
The shift $\delta$ is itself proportional to $c$ at leading order. Terms containing $c\delta$ are then of second order and can be dropped:
\begin{equation}
\delta\simeq-\frac{c\,a_*(a_*-a_1)}{S}.
\label{shift}
\end{equation}
For $c=+1$ eV this is $-(1/36)/4.8=-0.0058$; for $c=-1$ eV it is $+0.0058$. Upward bending reaches the target sooner, and downward bending reaches it later.

Without the approximation, the fraction obeys
\[
ca^2+(S-ca_1)a-(E_t-E_0)=0 .
\]
Its root between 0 and 1 is 0.328 for $c=+1$ eV and 0.340 for $c=-1$ eV. The first-order estimate is adequate here because the largest omitted term, $c\delta(2a_*-a_1)$, is about 9\% of $S\delta$ in magnitude.

As an illustration, suppose that the crystal had the same ratio $c/S$ as silicon monoxide. Then $c=-0.23$ eV and the fraction would be 0.335. This transfer is an assumption; a further calculation on the crystal near $a=1/3$ would be needed to find its actual curvature.

\section*{Part (f): what the target represents}

\textbf{Question.} The target refers to a crystal at 300 K, whereas the calculations hold the nuclei still. Estimate the effects of vibrations, exciton binding and a volume error on the fitted fraction. What does the fit establish about gallium nitride?

\textbf{Model answer.} Take rough gap reductions of 0.15 eV from zero-point motion and 0.07 eV from heating between 0 and 300 K. The heating term includes thermal expansion, so adding all of it assumes that the calculations use the low-temperature lattice. The static-lattice gap to be matched is then
\[
E_t^{\rm static}=3.4+0.15+0.07=3.62\ \text{eV},
\]
and Eq.~\eqref{fraction} gives
\[
a_*=0.25\times\frac{3.62-1.8}{1.2}=0.379 .
\]

If the target was read from an exciton line, the exciton binding energy must also be added to obtain the band gap. In the hydrogen-like model, the reduced mass $\mu$ (in electron masses) and the relative permittivity $\epsilon$ scale the Rydberg energy $\mathrm{Ry}$:
\[
E_b=\mathrm{Ry}\,\frac{\mu}{\epsilon^2},\qquad
\mu=\frac{m_em_h}{m_e+m_h}.
\]
Rough values $m_e=0.2$, $m_h=1.0$ and $\epsilon=9$ give $E_b=0.028$ eV. The fraction rises by $0.028/4.8=0.006$. This model treats the bands as isotropic and parabolic.

For the volume error, use a rough deformation potential $dE/d\ln V=-8$ eV, taken to be the same at both fractions. A calculated volume that is 1\% too large lowers both gaps by 0.08 eV. Removing the error gives gaps of 1.88 and 3.08 eV. The slope is unchanged, and
\[
a_*=0.25\times\frac{3.4-1.88}{1.2}=0.317 .
\]

For gallium nitride, the static lattice is the assumption that a working device plainly breaks. With the rough values above, correcting for it moves the fraction from 0.333 to 0.379, the largest of the individual shifts estimated in parts (e) and (f). The value 0.379 is a longer extrapolation than $1/3$ and is more exposed to curvature: with $c=+1$ or $-1$ eV in Eq.~\eqref{quadratic} it becomes 0.370 or 0.391. A power transistor may run above 300 K, and its layers may be strained; those further changes are not included. Nor is spin--orbit coupling. A consistent procedure fits the static gap and then adds vibrational effects separately, so that the functional is not altered to imitate temperature.

The fit uses one adjustable number to meet one condition. Agreement with the target gap is therefore imposed, and it is no evidence that band offsets, defect levels or lattice constants will be accurate. Those properties need their own comparisons. The fraction also belongs to the chosen semilocal functional and screening length: changing either can change $E_0$ or $S$, and Eq.~\eqref{fraction} must then be applied to new data.
